# Carrier gas flow that prevents condensation of a vaporised precursor: verification in Python

```python
"""
Result under test: the least carrier flow that keeps a vaporised precursor
from condensing as bulk liquid on a flat wall is
    carrier_min = precursor_flow * (P / psat - 1),   P > psat,
where precursor_flow = (mass rate / molar mass) * standard molar volume,
P is the total pressure and psat the saturation pressure at the coldest wall.
Flows are in sccm (0 deg C, 1 atm), pressures in torr.
Independent road: Gibbs energy of vapour + carrier + liquid, per mole of
precursor fed, from which the onset and the amount of condensation follow.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

R = const.R
TORR = const.torr                       # Pa per torr
T0 = const.zero_Celsius                 # K
P0 = const.atm / TORR                   # torr
R_TORR = R / TORR * 1e6                 # torr cm3 / (mol K)

# Given data
mass_rate = 0.1                         # g/min
molar_mass = 300.0                      # g/mol
P = 100.0                               # torr
psat = 5.0                              # torr

# Assumed values, chosen to resemble a metal alkoxide line;
# a real B_pp may be several times larger in magnitude
T_line = 363.0                          # K
heat_vap = 60e3                         # J/mol
V_liquid = 300.0                        # cm3/mol
B_pp, B_pc, B_cc = -3000.0, -100.0, 0.0  # cm3/mol, p precursor, c carrier


def carrier_min(precursor_flow, pressure, saturation):
    return precursor_flow * (pressure / saturation - 1)


def gibbs(liquid, carrier, pressure, saturation, real=False):
    """Gibbs energy / RT for one mole of precursor fed, up to a constant."""
    vapour = 1 - liquid
    total = vapour + carrier
    y = vapour / total
    gas = (vapour * np.log(y * pressure)
           + carrier * np.log((1 - y) * pressure))
    liq = liquid * np.log(saturation)
    if real:
        rt = R_TORR * T_line
        b_mix = y**2 * B_pp + 2 * y * (1 - y) * B_pc + (1 - y)**2 * B_cc
        gas += total * pressure * b_mix / rt
        liq += liquid * (B_pp * saturation
                         + V_liquid * (pressure - saturation)) / rt
    return gas + liq


def slope_at_dry(carrier, pressure, saturation, real=False):
    """Change of Gibbs energy on forming the first liquid."""
    h = 1e-5
    return (gibbs(h, carrier, pressure, saturation, real)
            - gibbs(-h, carrier, pressure, saturation, real)) / (2 * h)


def onset(pressure, saturation, real=False):
    """Carrier per mole of precursor at which condensation starts."""
    return brentq(slope_at_dry, 0.01, 1000.0,
                  args=(pressure, saturation, real), xtol=1e-11)


# Main result
molar_feed = mass_rate / molar_mass                     # mol/min
V_std = R_TORR * T0 / P0                                # cm3/mol
Q_p = molar_feed * V_std                                # sccm
Q_c = carrier_min(Q_p, P, psat)                         # sccm

# Onset of condensation from the Gibbs energy, several pressure pairs
for p_tot, p_s in [(P, psat), (30.0, 8.0), (400.0, 3.0)]:
    assert abs(onset(p_tot, p_s) / carrier_min(1.0, p_tot, p_s) - 1) < 1e-6
assert round(Q_p * onset(P, psat)) == 142

# Total pressure below saturation: dry even with almost no carrier
assert slope_at_dry(0.01, 4.0, 5.0) > 0


# Condensed fraction at equilibrium, below and above the limit
def condensed(carrier):
    found = minimize_scalar(gibbs, bounds=(0.0, 1.0), method="bounded",
                            args=(carrier, P, psat),
                            options={"xatol": 1e-10})
    return found.x


half_flow = 0.5 * Q_c
fraction_half = 1 - (half_flow / Q_p) * psat / (P - psat)
assert abs(condensed(half_flow / Q_p) - fraction_half) < 1e-6
assert abs(condensed(5.0) - (1 - 5.0 * psat / (P - psat))) < 1e-6
assert condensed(1.3 * Q_c / Q_p) < 1e-5

# Vapour-density route: the line temperature must cancel
for T in (300.0, T_line, 450.0):
    density = molar_mass * psat / (R_TORR * T)          # g/cm3
    total_std = mass_rate / density * (P / P0) * (T0 / T)
    assert abs(total_std - Q_p - Q_c) < 1e-9 * Q_c
sat_density = molar_mass * psat / (R_TORR * T_line)
line_flow = mass_rate / sat_density                     # cm3/min

# Cold wall: closed form against integration of d ln p / dT = L / (R T^2)
T_cold = T_line - 5.0
psat_cold = psat * np.exp(-heat_vap / R * (1 / T_cold - 1 / T_line))
log_ratio = quad(lambda t: heat_vap / (R * t**2), T_line, T_cold)[0]
assert abs(np.log(psat_cold / psat) - log_ratio) < 1e-9
Q_cold = carrier_min(Q_p, P, psat_cold)

# Feed surge and higher line pressure
surge = 1.2
P_high = P + 10.0
Q_surge = carrier_min(surge * Q_p, P, psat)
Q_high = carrier_min(Q_p, P_high, psat)

# Non-ideal gas and compressed liquid, with the fugacity balance as check
ratio_real = onset(P, psat, real=True)
y_real = 1 / (1 + ratio_real)
delta = 2 * B_pc - B_pp - B_cc
log_enhance = ((V_liquid - B_pp) * (P - psat)
               - P * (1 - y_real)**2 * delta) / (R_TORR * T_line)
assert abs(np.log(y_real * P / psat) - log_enhance) < 1e-6
shift_real = 100 * (Q_p * ratio_real / Q_c - 1)
assert abs(shift_real) < 1

# Heat of evaporation
power = molar_feed * heat_vap / 60                      # W
carrier_heat = Q_c / V_std * 3.5 * R                    # J/(K min)
cooling = molar_feed * heat_vap / carrier_heat          # K

# Design at half saturation, all three disturbances together
Q_design = carrier_min(Q_p, P, 0.5 * psat)
p_design = P * Q_p / (Q_p + Q_design)
p_worst = P_high * surge * Q_p / (surge * Q_p + Q_design)
assert p_worst < psat_cold

print(f"Liquid feed: {mass_rate:.1f} g/min")
print(f"Molar mass: {molar_mass:.0f} g/mol")
print(f"Total pressure: {P:.0f} torr")
print(f"Saturation pressure: {psat:.0f} torr")
print(f"Molar feed: {molar_feed:.3e} mol/min")
print(f"Standard molar volume (0 C, 1 atm): {V_std:.0f} cm3/mol")
print(f"Precursor vapour flow: {Q_p:.3f} sccm")
print(f"Factor P/psat - 1: {P / psat - 1:.0f}")
print(f"Minimum carrier flow: {Q_c:.2f} sccm")
print(f"Same from Gibbs energy: {Q_p * onset(P, psat):.2f} sccm")
print(f"Total flow at the limit: {Q_p + Q_c:.1f} sccm")
print(f"Carrier reading if standard is 20 C: "
      f"{Q_c * (T0 + 20) / T0:.1f} cm3/min")
print(f"Half the minimum carrier: {half_flow:.1f} sccm")
print(f"Fraction condensed there: {100 * fraction_half:.1f} %")
print(f"Line temperature (rough): {T_line:.0f} K")
print(f"Saturated vapour density: {sat_density:.3e} g/cm3")
print(f"Actual volume flow in line: {line_flow:.0f} cm3/min")
print(f"Heat of vaporisation (rough): {heat_vap / 1e3:.0f} kJ/mol")
print(f"Cold wall temperature: {T_cold:.0f} K")
print(f"Saturation pressure at cold wall: {psat_cold:.2f} torr")
print(f"Carrier needed with cold wall: {Q_cold:.0f} sccm")
print(f"Feed surge: {100 * (surge - 1):.0f} %")
print(f"Carrier needed with surge: {Q_surge:.0f} sccm")
print(f"Higher line pressure: {P_high:.0f} torr")
print(f"Carrier needed at higher pressure: {Q_high:.0f} sccm")
print(f"Liquid molar volume (rough): {V_liquid:.0f} cm3/mol")
print(f"Virial coefficient, precursor (assumed): {B_pp:.0f} cm3/mol")
print(f"Virial coefficient, cross (rough): {B_pc:.0f} cm3/mol")
print(f"Virial coefficient, carrier (set): {B_cc:.0f} cm3/mol")
print(f"Carrier change from non-ideality: {shift_real:.2f} %")
print(f"Evaporation power: {power:.2f} W")
print(f"Carrier cooling if it alone gave the heat: {cooling:.0f} K")
print(f"Design carrier at half saturation: {Q_design:.0f} sccm")
print(f"Design partial pressure: {p_design:.2f} torr")
print(f"Partial pressure, surge + high pressure: {p_worst:.2f} torr")
print("tests ok")
```

Running it gives:

```
Liquid feed: 0.1 g/min
Molar mass: 300 g/mol
Total pressure: 100 torr
Saturation pressure: 5 torr
Molar feed: 3.333e-04 mol/min
Standard molar volume (0 C, 1 atm): 22414 cm3/mol
Precursor vapour flow: 7.471 sccm
Factor P/psat - 1: 19
Minimum carrier flow: 141.96 sccm
Same from Gibbs energy: 141.96 sccm
Total flow at the limit: 149.4 sccm
Carrier reading if standard is 20 C: 152.3 cm3/min
Half the minimum carrier: 71.0 sccm
Fraction condensed there: 50.0 %
Line temperature (rough): 363 K
Saturated vapour density: 6.626e-05 g/cm3
Actual volume flow in line: 1509 cm3/min
Heat of vaporisation (rough): 60 kJ/mol
Cold wall temperature: 358 K
Saturation pressure at cold wall: 3.79 torr
Carrier needed with cold wall: 190 sccm
Feed surge: 20 %
Carrier needed with surge: 170 sccm
Higher line pressure: 110 torr
Carrier needed at higher pressure: 157 sccm
Liquid molar volume (rough): 300 cm3/mol
Virial coefficient, precursor (assumed): -3000 cm3/mol
Virial coefficient, cross (rough): -100 cm3/mol
Virial coefficient, carrier (set): 0 cm3/mol
Carrier change from non-ideality: -0.28 %
Evaporation power: 0.33 W
Carrier cooling if it alone gave the heat: 109 K
Design carrier at half saturation: 291 sccm
Design partial pressure: 2.50 torr
Partial pressure, surge + high pressure: 3.28 torr
tests ok
```
